# Capacitance per gap of a thin comb with equal strips and gaps: a program that tests the result

```python
"""
Result under test: an infinite comb of thin coplanar strips (width = gap) with
alternating potentials +V/2, -V/2 in a uniform medium of permittivity eps has
capacitance per length C = eps across each gap.
C = (charge per length on the half-strip beside the gap, both faces) / V.
Symbols: width w, gap g, period p = w + g (centre to centre), thickness t.
For unequal widths C/eps = S(w)/S(g), where S is the integral over a strip of
1/sqrt(cos(2 pi x/p) - cos(pi w/p)).
Solvers work with eps = 1 and V = 1, so they return C/eps. Lengths are in nm.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.special import ellipk, jv


def edge_integral(width, period, nodes=400):
    """S(width), by Gauss-Chebyshev quadrature."""
    a = width / 2
    x = a * np.cos((2 * np.arange(nodes) + 1) * np.pi / (2 * nodes))
    root = np.sqrt(2 * np.sin(np.pi * (a + x) / period)
                   * np.sin(np.pi * (a - x) / period))
    return np.pi / nodes * np.sum(np.sqrt((a - x) * (a + x)) / root)


def galerkin(width, period, above=None, below=None, terms=40000, size=8):
    """Thin comb in Fourier space; returns C/eps and charge density at mid-strip.
    above, below: normalized surface admittances as functions of wavenumber
    (None means the uniform medium continues without end)."""
    k = (2 * np.arange(terms) + 1) * np.pi / period
    up = np.ones(terms) if above is None else above(k)
    down = np.ones(terms) if below is None else below(k)
    signs = (-1.0) ** np.arange(size)
    basis = np.array([signs[n] * jv(2 * n, k * width / 2) for n in range(size)])
    matrix = (2 / period) * (basis / (k * (up + down))) @ basis.T
    rhs = np.zeros(size)
    rhs[0] = 0.5
    coeff = np.linalg.solve(matrix, rhs)
    return coeff[0] / 2, 2 / (np.pi * width) * np.sum(signs * coeff)


def boundary_elements(width, period, thickness, image=0.0, height=0.0,
                      n_wide=200, n_side=40):
    """C/eps from constant charge panels on the metal surface.
    image: strength of the mirror charge behind a plane at y = height."""
    a, b = width / 2, thickness / 2
    if thickness == 0:
        sides = [(-a + 0j, a + 0j, n_wide)]
    else:
        c = [-a - 1j * b, a - 1j * b, a + 1j * b, -a + 1j * b]
        sides = [(c[0], c[1], n_wide), (c[1], c[2], n_side),
                 (c[2], c[3], n_wide), (c[3], c[0], n_side)]
    starts, ends = [], []
    for first, last, n in sides:
        points = first + (last - first) * (1 - np.cos(np.linspace(0, np.pi, n + 1))) / 2
        starts.append(points[:-1])
        ends.append(points[1:])
    start, end = np.concatenate(starts), np.concatenate(ends)
    length = np.abs(end - start)
    unit = (end - start) / length
    middle = (start + end) / 2
    q = (middle[:, None] - start) / unit
    # singular logarithm in closed form, smooth remainder by quadrature
    kernel = (q * np.log(q) - (q - length) * np.log(q - length)).real - length
    nodes, weights = np.polynomial.legendre.leggauss(4)
    for node, weight in zip(nodes, weights):
        source = middle + unit * length * node / 2
        d = middle[:, None] - source
        value = np.log(np.abs(np.tan(np.pi * d / (2 * period)) / d))
        if image != 0:
            d = middle[:, None] - (np.conj(source) + 2j * height)
            value = value + image * np.log(np.abs(np.tan(np.pi * d / (2 * period))))
        kernel += length * weight / 2 * value
    density = np.linalg.solve(-kernel / (2 * np.pi), 0.5 * np.ones(len(middle)))
    return np.sum(density * length) / 2


def finite_comb(potentials, nodes=6):
    """Charges on a finite, neutral comb with width = gap (eps = 1)."""
    count = len(potentials)
    theta = (2 * np.arange(nodes) + 1) * np.pi / (2 * nodes)
    x = (4.0 * np.arange(count)[:, None] + np.cos(theta)).ravel()
    total = count * nodes
    kernel = np.log(np.abs(x[:, None] - x) + np.eye(total))
    own = -np.log(2) * np.ones((nodes, nodes))
    for n in range(1, nodes):
        own -= 2 / n * np.outer(np.cos(n * theta), np.cos(n * theta))
    for i in range(count):
        block = slice(i * nodes, (i + 1) * nodes)
        kernel[block, block] = own
    system = np.zeros((total + 1, total + 1))
    system[:total, :total] = -kernel / (2 * np.pi)
    system[:total, total] = -1
    system[total, :total] = 1
    rhs = np.append(np.repeat(potentials, nodes), 0.0)
    return np.linalg.solve(system, rhs)[:total].reshape(count, nodes).sum(axis=1)


# Inputs of the example (permittivity and resistivity are rough typical values)
w = g = 500.0
p = w + g
t = 20.0
cover = 500.0
eps_r = 2.7
volt = 5.0
finger_um = 100.0
fingers = 100
resistivity = 100.0      # micro-ohm cm
frequency = 1e6          # Hz
width_error = 25.0       # nm

# Theorem from two solvers that do not use the closed-form field
c_galerkin, density_mid = galerkin(w, p)
c_panels = boundary_elements(w, p, 0.0)
assert abs(c_galerkin - 1) < 1e-4
assert abs(c_panels - 1) < 1e-3      # panel discretization error

# Closed-form field: amplitude, boundary values and potential
cos_integral = quad(lambda s: 2 / np.sqrt(np.sin(s * s) / (s * s))
                    if s > 0 else 2.0, 0, np.sqrt(np.pi / 2))[0]
amplitude = np.pi / (p * cos_integral)      # for V = 1
assert abs(density_mid / (2 * amplitude) - 1) < 1e-3
rise = quad(lambda y: amplitude / np.sqrt(np.cosh(2 * np.pi * y / p)), 0, 20 * p,
            points=[p, 4 * p], limit=200)[0]
assert abs(rise - 0.5) < 1e-6
x_gap = 0.4 * p
field_gap = -1j / np.sqrt(np.cos(2 * np.pi * (x_gap + 1e-6j) / p))
assert abs(field_gap - 1 / np.sqrt(abs(np.cos(2 * np.pi * x_gap / p)))) < 1e-6

# Unequal widths and the reciprocal rule
c_narrow, c_wide = galerkin(0.3 * p, p)[0], galerkin(0.7 * p, p)[0]
formula_narrow = edge_integral(0.3 * p, p) / edge_integral(0.7 * p, p)
assert abs(c_narrow / formula_narrow - 1) < 1e-4
assert abs(boundary_elements(0.3 * p, p, 0.0) / formula_narrow - 1) < 1e-3
assert abs(c_narrow * c_wide - 1) < 2e-4
c_error = edge_integral(w + width_error, p) / edge_integral(g - width_error, p)
assert abs(galerkin(w + width_error, p)[0] / c_error - 1) < 1e-4

# Finite comb; the two-strip case has a known elliptic-integral value
pair = finite_comb(np.array([0.5, -0.5]))[0]
assert abs(pair / (ellipk(8 / 9) / ellipk(1 / 9)) - 1) < 1e-4
charges = finite_comb(0.5 * (-1.0) ** np.arange(fingers))
comb_total = charges[::2].sum()
central = abs(charges[fingers // 2]) / 2
assert abs(central - 1) < 1e-2       # distant ends still act slightly
single = np.zeros(fingers)
single[fingers // 2] = 1.0
response = finite_comb(single)
neighbour = -response[fingers // 2 + 1]
odd_sum = -response[1::2].sum() / 2
assert abs(odd_sum - 1) < 2e-2       # sum is cut off by the finite comb
assert neighbour < 0.95

# Finite thickness; tall lines must gain eps*dt/g like parallel plates
c_thick = boundary_elements(w, p, t)
c_tall = boundary_elements(w, p, 2 * w, n_wide=120, n_side=120)
c_taller = boundary_elements(w, p, 3 * w, n_wide=120, n_side=120)
assert abs((c_taller - c_tall) / (w / g) - 1) < 1e-2
assert c_thick > c_panels

# Layer boundaries: Fourier solution against mirror charges
ratio = 1 / eps_r


def air_above(k):
    th = np.tanh(k * cover)
    return (ratio + th) / (1 + ratio * th)


def conductor_below(k):
    return 1 / np.tanh(k * cover)


c_air = galerkin(w, p, above=air_above)[0]
c_silicon = galerkin(w, p, below=conductor_below)[0]
c_both = galerkin(w, p, above=air_above, below=conductor_below)[0]
mirror_air = boundary_elements(w, p, 0.0, (1 - ratio) / (1 + ratio), cover)
mirror_silicon = boundary_elements(w, p, 0.0, -1.0, -cover)
assert abs(c_air / mirror_air - 1) < 2e-3
assert abs(c_silicon / mirror_silicon - 1) < 2e-3

# Example in engineering units (1 pF/m = 1 aF/um; 1 V/nm = 10 MV/cm)
c_line = eps_r * epsilon_0 * 1e12
c_device = c_line * finger_um * (fingers - 1) * 1e-3
field_mean = 10 * volt / g
field_mid = 10 * volt * amplitude
near = t / 2
field_near = field_mid / np.sqrt(np.sin(2 * np.pi * near / p))
resistance = resistivity * 1e-8 * finger_um * 1e-6 / (w * t * 1e-18)
finger_cap = 2 * c_line * finger_um * 1e-18
loss_scale = 2 * np.pi * frequency * resistance * finger_cap


def percent(value):
    return 100 * (value - 1)


print("INPUTS")
print(f"strip width = gap: {w:.0f} nm; period: {p:.0f} nm")
print(f"TiN thickness: {t:.0f} nm")
print(f"low-k relative permittivity (rough): {eps_r:.1f}")
print(f"low-k thickness above and below comb, each: {cover:.0f} nm")
print(f"voltage between neighbours: {volt:.1f} V")
print(f"finger overlap: {finger_um:.0f} um; fingers: {fingers}; gaps: {fingers - 1}")
print(f"TiN resistivity (rough): {resistivity:.0f} micro-ohm cm")
print(f"measurement frequency: {frequency / 1e6:.0f} MHz")
print("TESTS OF THE THEOREM (C/eps, dimensionless)")
print(f"Fourier-Galerkin, equal widths: {c_galerkin:.6f}")
print(f"boundary elements, equal widths: {c_panels:.5f}")
print(f"width 0.3 p: Galerkin {c_narrow:.5f}, formula {formula_narrow:.5f}")
print(f"width 0.7 p: Galerkin {c_wide:.5f}")
print(f"product of these two Galerkin values: {c_narrow * c_wide:.5f}")
print(f"integral of 1/sqrt(cos u), 0 to pi/2: {cos_integral:.5f}")
print(f"mid-strip density, Galerkin/closed form: {density_mid / (2 * amplitude):.5f}")
print(f"line integral of field, strip to infinity: {rise:.6f} V per volt applied")
print(f"central finger of finite comb, charge/(2 eps V): {central:.5f}")
print(f"nearest-neighbour mutual coefficient/eps: {neighbour:.4f}")
print(f"half the sum over all odd neighbours/eps: {odd_sum:.4f}")
print("EXAMPLE, IDEAL COMB")
print(f"vacuum permittivity: {epsilon_0 * 1e12:.4f} aF/um")
print(f"capacitance per length across a gap: {c_line:.2f} aF/um")
print(f"same in SI: {c_line * 1e-12:.3e} F/m")
print(f"half-strip charge per length: {c_line * volt:.1f} aC/um")
print(f"capacitance of all gaps: {c_device:.1f} fF = {c_device / 1000:.4f} pF")
print(f"mean field in gap: {field_mean:.3f} MV/cm")
print(f"field at mid-gap: {field_mid:.4f} MV/cm")
print(f"field in gap {near:.0f} nm from edge: {field_near:.3f} MV/cm")
print("NEGLECTED EFFECTS (change of capacitance)")
print(f"metal thickness {t:.0f} nm: {percent(c_thick):+.2f} %")
print(f"air above the cover: {percent(c_air):+.2f} %")
print(f"conducting silicon below, at mean comb potential (balanced drive only): {percent(c_silicon):+.2f} %")
print(f"air above and silicon below together, same condition on silicon: {percent(c_both):+.2f} %")
print(f"strips {width_error:.0f} nm wider, same period: {percent(c_error):+.2f} %")
print(f"outer fingers, whole comb: {percent(comb_total / (fingers - 1)):+.2f} %")
print(f"gap/overlap ratio (finger ends not solved; their effect can be several times larger): {100 * g / (finger_um * 1000):.2f} %")
print(f"resistance of one finger: {resistance / 1000:.1f} kohm")
print(f"capacitance of one finger: {finger_cap * 1e15:.2f} fF")
print(f"omega R C of one finger: {loss_scale:.1e} (dimensionless)")
print(f"line twice as tall as wide, C/eps: {c_tall:.3f} (dimensionless)")
print("success")
```

Running it gives:

```
INPUTS
strip width = gap: 500 nm; period: 1000 nm
TiN thickness: 20 nm
low-k relative permittivity (rough): 2.7
low-k thickness above and below comb, each: 500 nm
voltage between neighbours: 5.0 V
finger overlap: 100 um; fingers: 100; gaps: 99
TiN resistivity (rough): 100 micro-ohm cm
measurement frequency: 1 MHz
TESTS OF THE THEOREM (C/eps, dimensionless)
Fourier-Galerkin, equal widths: 1.000004
boundary elements, equal widths: 0.99998
width 0.3 p: Galerkin 0.74111, formula 0.74111
width 0.7 p: Galerkin 1.34933
product of these two Galerkin values: 1.00001
integral of 1/sqrt(cos u), 0 to pi/2: 2.62206
mid-strip density, Galerkin/closed form: 0.99991
line integral of field, strip to infinity: 0.500000 V per volt applied
central finger of finite comb, charge/(2 eps V): 1.00001
nearest-neighbour mutual coefficient/eps: 0.8490
half the sum over all odd neighbours/eps: 1.0000
EXAMPLE, IDEAL COMB
vacuum permittivity: 8.8542 aF/um
capacitance per length across a gap: 23.91 aF/um
same in SI: 2.391e-11 F/m
half-strip charge per length: 119.5 aC/um
capacitance of all gaps: 236.7 fF = 0.2367 pF
mean field in gap: 0.100 MV/cm
field at mid-gap: 0.0599 MV/cm
field in gap 10 nm from edge: 0.239 MV/cm
NEGLECTED EFFECTS (change of capacitance)
metal thickness 20 nm: +5.93 %
air above the cover: -1.78 %
conducting silicon below, at mean comb potential (balanced drive only): +4.12 %
air above and silicon below together, same condition on silicon: +2.35 %
strips 25 nm wider, same period: +3.66 %
outer fingers, whole comb: +0.50 %
gap/overlap ratio (finger ends not solved; their effect can be several times larger): 0.50 %
resistance of one finger: 10.0 kohm
capacitance of one finger: 4.78 fF
omega R C of one finger: 3.0e-04 (dimensionless)
line twice as tall as wide, C/eps: 3.049 (dimensionless)
success
```
